**One log-determinant, three failures of pairwise dispersion sums**

The program evaluates E = (1/2π)∫₀^∞ du {ln det[1 − XV] − Σ_F ln det[1 − X_F V_FF]}, where X is the response of separate units F at imaginary frequency iu and V is their Coulomb coupling. For type A it asserts that log-determinant energies of free and caged hydrogen pairs, with dipole coupling only, agree with C₆ from a double sum over excitations; the cage lowers C₆ from 6.50 to 2.68 hartree bohr⁶. For type B it asserts that the energy of three oscillators equals their zero-point shift and that the three-body remainder approaches the Axilrod–Teller term at 30 bohr. That remainder is repulsive for the triangle and attractive for the line. For type C the wire response is −Kq²/(u² + v²q² + g²), with Fermi velocity v, gap frequency g and K = 2v/π; the gapless form is asserted against explicit orbital sums for a hopping ring. Further assertions compare gapped wires with an explicit D⁻⁵ pair sum and gapless wires with the law D⁻²Λ^(−3/2), where D is the wire distance and Λ = ln(D/b) + 1 + πv/4, with b the softening length. At 100 bohr the output shows local decay exponents of 4.99 for g = 0.5 hartree and 2.27 for g = 0, both at zero temperature and without retardation. The model parameter g is in general not equal to the band gap.

## Verification by program

```python
"""Three failures of pairwise dispersion sums, and one log-determinant.

Result under test (Hartree atomic units):
  E = (1/2 pi) int_0^inf du { ln det[1 - X V] - sum_F ln det[1 - X_F V_FF] }
X(iu): response of the separate units F, V: Coulomb coupling.
  A  crowding: hydrogen in a hard cage has another alpha(iu), hence another C6
  B  loops over three atoms: oscillators, Axilrod-Teller term and beyond
  C  charge flow: parallel wires, D^-5 with a gap, D^-2 (log)^-3/2 without
Wire response: X0 = -K q^2 / (u^2 + v^2 q^2 + g^2), with gap frequency g.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import k0

# Frequency grid: u = scale (1+x)/(1-x) maps (-1,1) to (0,inf).
xg, wg = leg.leggauss(120)
UNIT_U = (1 + xg) / (1 - xg)
UNIT_W = 2 * wg / (1 - xg) ** 2
U, WU = 0.5 * UNIT_U, 0.5 * UNIT_W


def log_det_energy(alpha, coupling):
    """alpha[u, i] = -X_ii(iu); returns (1/2 pi) int du ln det(1 - X V)."""
    matrices = np.eye(len(coupling)) + alpha[:, :, None] * coupling
    sign, logdet = np.linalg.slogdet(matrices)
    assert np.all(sign > 0)
    return WU @ logdet / (2 * np.pi)


def dipole_coupling(positions):
    n = len(positions)
    T = np.zeros((3 * n, 3 * n))
    for i in range(n):
        for j in range(n):
            if i != j:
                d = positions[i] - positions[j]
                R = np.linalg.norm(d)
                block = (np.eye(3) - 3 * np.outer(d, d) / R**2) / R**3
                T[3*i:3*i+3, 3*j:3*j+3] = block
    return T


# ---------- Type A: hydrogen in a hard spherical cage ----------
def hydrogen(radius, nbasis=30):
    """Return s energies, p energies and the matrix <p_m|z|s_n>."""
    x, w = leg.leggauss(100)
    s, w = (x + 1) / 2, w * radius / 2
    r = radius * s
    P = leg.legvander(x, nbasis - 1)
    dP = leg.legval(x, leg.legder(np.eye(nbasis))).T * 2 / radius
    f = (s * (1 - s))[:, None] * P
    df = ((1 - 2 * s) / radius)[:, None] * P + (s * (1 - s))[:, None] * dP
    overlap = f.T @ (w[:, None] * f)
    energies, orbitals = [], []
    for l in (0, 1):
        pot = l * (l + 1) / (2 * r**2) - 1 / r
        H = 0.5 * df.T @ (w[:, None] * df) + f.T @ ((w * pot)[:, None] * f)
        e, c = eigh(H, overlap)
        energies.append(e)
        orbitals.append(f @ c)
    z = orbitals[1].T @ ((w * r)[:, None] * orbitals[0]) / np.sqrt(3)
    return energies[0], energies[1], z


def excitations(atom):
    es, ep, z = atom
    return ep - es[0], z[:, 0] ** 2


def polarizability(atom, u):
    om, z2 = excitations(atom)
    u = np.atleast_1d(u)
    return np.sum(2 * om * z2 / (om**2 + u[:, None] ** 2), axis=1)


def c6_double_sum(a, b):
    oa, za = excitations(a)
    ob, zb = excitations(b)
    return 6 * np.sum(np.outer(za, zb) / (oa[:, None] + ob[None, :]))


def finite_field_alpha(atom, field=0.002):
    es, ep, z = atom
    H = np.block([[np.diag(es), field * z.T], [field * z, np.diag(ep)]])
    return -2 * (np.linalg.eigvalsh(H)[0] - es[0]) / field**2


cage_radius, pair_distance = 4.0, 20.0
free, caged = hydrogen(40.0), hydrogen(cage_radius)
assert abs(free[0][0] + 0.5) < 1e-7
# In a cage at the 2s node the ground state is the inner 2s lobe.
assert abs(hydrogen(2.0)[0][0] + 0.125) < 1e-7
assert abs(polarizability(free, 0.0)[0] - 4.5) < 1e-5
for atom in (free, caged):
    om, z2 = excitations(atom)
    assert abs(np.sum(2 * om * z2) - 1) < 1e-5
    a0 = polarizability(atom, 0.0)[0]
    assert abs(finite_field_alpha(atom) / a0 - 1) < 1e-3

print("TYPE A: crowding (hydrogen atoms)")
print(f"cage radius = {cage_radius:.1f} bohr; pair distance = "
      f"{pair_distance:.1f} bohr")
for name, atom in (("free", free), ("caged", caged)):
    print(f"{name}: ground energy = {atom[0][0]:.5f} hartree, first s-p "
          f"excitation = {excitations(atom)[0][0]:.5f} hartree, "
          f"alpha(0) = {polarizability(atom, 0.0)[0]:.4f} bohr^3")
T_pair = dipole_coupling(np.array([[0, 0, 0], [0, 0, pair_distance]]))
c6 = {}
for name, a, b in (("free-free", free, free), ("free-caged", free, caged),
                   ("caged-caged", caged, caged)):
    alpha = np.column_stack([polarizability(a, U)] * 3
                            + [polarizability(b, U)] * 3)
    energy = log_det_energy(alpha, T_pair)
    c6[name] = c6_double_sum(a, b)
    assert abs(-energy * pair_distance**6 / c6[name] - 1) < 1e-4
    print(f"{name}: C6 = {c6[name]:.4f} hartree bohr^6, "
          f"log-det energy = {energy:.4e} hartree")
assert c6["caged-caged"] < c6["free-caged"] < c6["free-free"]
print(f"free-atom pair sum / caged-caged energy = "
      f"{c6['free-free'] / c6['caged-caged']:.3f}")

# ---------- Type B: three oscillators of fixed polarizability ----------
alpha0, omega0, spacing = 10.0, 0.5, 6.0
shapes = {
    "triangle": np.array([[0, 0, 0], [1, 0, 0], [0.5, np.sqrt(0.75), 0]]),
    "line": np.array([[0, 0, 0], [1.0, 0, 0], [2.0, 0, 0]])}


def oscillator_energy(positions):
    a = alpha0 * omega0**2 / (omega0**2 + U**2)
    alpha = np.repeat(a[:, None], 3 * len(positions), axis=1)
    return log_det_energy(alpha, dipole_coupling(positions))


def pair_energy_sum(positions):
    return sum(oscillator_energy(positions[list(p)])
               for p in ((0, 1), (0, 2), (1, 2)))


def axilrod_teller(positions):
    sides, cosines = [], []
    for i in range(3):
        a = positions[(i + 1) % 3] - positions[i]
        b = positions[(i + 2) % 3] - positions[i]
        sides.append(np.linalg.norm(a))
        cosines.append(a @ b / np.linalg.norm(a) / np.linalg.norm(b))
    c9 = 9 * alpha0**3 * omega0 / 16
    return c9 * (1 + 3 * np.prod(cosines)) / np.prod(sides) ** 3


print("TYPE B: three-atom loops (oscillators)")
print(f"alpha = {alpha0:.1f} bohr^3, omega = {omega0:.2f} hartree, "
      f"spacing = {spacing:.1f} bohr")
print(f"C6 = {0.75 * alpha0**2 * omega0:.3f} hartree bohr^6, "
      f"C9 = {9 * alpha0**3 * omega0 / 16:.3f} hartree bohr^9")
remainder = {}
for name, shape in shapes.items():
    near, far = spacing * shape, 30.0 * shape
    total, pairs = oscillator_energy(near), pair_energy_sum(near)
    eig = np.linalg.eigvalsh(dipole_coupling(near))
    modes = 0.5 * omega0 * np.sum(np.sqrt(1 + alpha0 * eig) - 1)
    assert abs(total / modes - 1) < 1e-9
    far_rest = oscillator_energy(far) - pair_energy_sum(far)
    far_ratio = far_rest / axilrod_teller(far)
    assert abs(far_ratio - 1) < 0.01
    remainder[name] = total - pairs
    print(f"{name}: log-det = {total:.5e}, pair sum = {pairs:.5e} hartree")
    print(f"{name}: remainder = {total - pairs:+.4e}, Axilrod-Teller = "
          f"{axilrod_teller(near):+.4e} hartree")
    print(f"{name}: remainder / pair sum = {100*(total/pairs - 1):+.2f} %; "
          f"remainder / Axilrod-Teller at 30 bohr = {far_ratio:.4f}")
assert remainder["triangle"] > 0 > remainder["line"]

# ---------- Type C: charge flow along parallel wires ----------
hop, site, soft = 0.1, 2.5, 1.0
v_fermi = 2 * hop * site
K_wire = 2 * v_fermi / np.pi
n_sites = 402


def hopping_orbitals(dimerization):
    H = np.zeros((n_sites, n_sites))
    for i in range(n_sites):
        j = (i + 1) % n_sites
        H[i, j] = H[j, i] = -hop * (1 + dimerization * (-1) ** i)
    return np.linalg.eigh(H)


def hopping_response(orbitals, m, u):
    """Bare density response per length from explicit sums over orbitals."""
    e, c = orbitals
    half = n_sites // 2
    phase = np.exp(2j * np.pi * m * np.arange(n_sites) / n_sites)
    rho = c[:, half:].T @ (phase[:, None] * c[:, :half])
    gaps = e[half:, None] - e[None, :half]
    terms = 4 * gaps * np.abs(rho) ** 2 / (gaps**2 + u**2)
    return -np.sum(terms) / (n_sites * site)


metal, insulator = hopping_orbitals(0.0), hopping_orbitals(0.2)
for m in (1, 2, 4):
    q = 2 * np.pi * m / (n_sites * site)
    for u in (0.0, 0.01, 0.05):
        model = -K_wire * q**2 / (u**2 + (v_fermi * q) ** 2)
        assert abs(hopping_response(metal, m, u) / model - 1) < 0.01
metal_ratio = hopping_response(metal, 2, 0) / hopping_response(metal, 1, 0)
ins_ratio = (hopping_response(insulator, 2, 0)
             / hopping_response(insulator, 1, 0))
assert abs(metal_ratio - 1) < 0.01 and abs(ins_ratio - 4) < 0.1

# The softened Coulomb law 1/sqrt(z^2 + b^2) transforms to 2 K0(q b).
for q in (0.3, 1.0):
    half_ft = quad(lambda z: 1 / np.sqrt(z**2 + soft**2), 0, np.inf,
                   weight="cos", wvar=q)[0]
    assert abs(half_ft / k0(q * soft) - 1) < 1e-5

yg, wy = leg.leggauss(240)
y_low, y_high = -16.0, np.log(40.0)
LOGX = y_low + (yg + 1) * (y_high - y_low) / 2
WLOGX = wy * (y_high - y_low) / 2


def wire_energy(D, gap, second_order=False):
    """Interaction energy per length of two parallel wires."""
    q = np.exp(LOGX) / D
    v_in, v_between = 2 * k0(q * soft), 2 * k0(q * D)
    stiffness = gap**2 + (v_fermi * q) ** 2
    scale = np.sqrt(stiffness + K_wire * q**2 * v_in)
    u = scale[:, None] * UNIT_U
    bare = -K_wire * q[:, None] ** 2 / (u**2 + stiffness[:, None])
    dressed = bare / (1 - bare * v_in[:, None])
    loop = (dressed * v_between[:, None]) ** 2
    integrand = -loop if second_order else np.log1p(-loop)
    per_q = scale * (integrand @ UNIT_W) / (2 * np.pi)
    return np.sum(WLOGX * q * per_q) / np.pi


def wire_pair_sum(D, gap):
    """Explicit pair sum for dipoles polarizable along the wire."""
    def squared_coupling(t):
        return ((1 - 3 * t**2 / (1 + t**2)) / (1 + t**2) ** 1.5) ** 2
    integral = quad(squared_coupling, -np.inf, np.inf)[0] / D**5
    return -gap / 8 * (K_wire / gap**2) ** 2 * integral


def exponent(D, gap):
    h = 1.01
    ratio = wire_energy(D * h, gap) / wire_energy(D / h, gap)
    return -np.log(ratio) / (2 * np.log(h))


def log_length(D):
    return np.log(D / soft) + 1 + np.pi * v_fermi / 4


def metal_law(D):
    return -np.sqrt(2 * K_wire) / (16 * np.pi * D**2 * log_length(D) ** 1.5)


# Full two-wire determinant against the zero-point energy of its modes.
for gap in (0.0, 0.5):
    for q, D in ((0.05, 10.0), (0.1, 15.0)):
        v_in, v_b = 2 * k0(q * soft), 2 * k0(q * D)
        stiff = gap**2 + (v_fermi * q) ** 2
        a = (K_wire * q**2 / (U**2 + stiff))[:, None]
        both = log_det_energy(np.hstack([a, a]),
                              np.array([[v_in, v_b], [v_b, v_in]]))
        single = log_det_energy(a, np.array([[v_in]]))
        w_plus, w_minus, w_one = (np.sqrt(stiff + K_wire * q**2 * s)
                                  for s in (v_in + v_b, v_in - v_b, v_in))
        shift = 0.5 * (w_plus + w_minus - 2 * w_one)
        assert abs((both - 2 * single) / shift - 1) < 1e-6

big_gap, small_gap = 0.5, 0.01
coefficient = K_wire**2 / (8 * big_gap**3) * 27 * np.pi / 128
assert abs(-wire_pair_sum(1.0, big_gap) / coefficient - 1) < 1e-8
assert abs(wire_energy(1e3, big_gap) / wire_pair_sum(1e3, big_gap) - 1) < 1e-3
assert abs(wire_energy(1e5, small_gap)
           / wire_pair_sum(1e5, small_gap) - 1) < 1e-2
errors = []
for D in (1e2, 1e4, 1e6, 1e8):
    errors.append(abs(wire_energy(D, 0.0) / metal_law(D) - 1))
    assert errors[-1] < 5 / log_length(D) ** 2
assert all(b < a for a, b in zip(errors, errors[1:]))

print("TYPE C: charge flow (two parallel wires)")
print(f"hopping = {hop:.2f} hartree, site spacing = {site:.1f} bohr, "
      f"softening b = {soft:.1f} bohr")
print(f"v = {v_fermi:.3f} a.u., K = {K_wire:.5f} a.u.")
print(f"static chi0(2q)/chi0(q): uniform chain = {metal_ratio:.4f}, "
      f"dimerized chain (0.2) = {ins_ratio:.4f}")
print(f"pair coefficient at g = {big_gap:.2f} hartree: "
      f"{coefficient:.5f} hartree bohr^4")
for D in (20.0, 100.0, 1000.0):
    e_metal, e_gap = wire_energy(D, 0.0), wire_energy(D, big_gap)
    print(f"D = {D:.0f} bohr, g = 0: E/L = {e_metal:.4e} hartree/bohr, "
          f"exponent = {exponent(D, 0.0):.3f}")
    print(f"   log-det / asymptotic law = {e_metal / metal_law(D):.4f}, "
          f"second-order share = {wire_energy(D, 0.0, True)/e_metal:.4f}")
    print(f"D = {D:.0f} bohr, g = {big_gap:.2f}: E/L = {e_gap:.4e} "
          f"hartree/bohr, exponent = {exponent(D, big_gap):.3f}")
    print(f"   log-det / pair sum = {e_gap/wire_pair_sum(D, big_gap):.4f}, "
          f"gapless / gapped = {e_metal / e_gap:.3e}")
print(f"crossover wire, g = {small_gap:.2f} hartree:")
for D in (20.0, 100.0, 1000.0, 10000.0):
    e_small = wire_energy(D, small_gap)
    print(f"D = {D:.0f} bohr: exponent = {exponent(D, small_gap):.3f}, "
          f"pair sum / log-det = {wire_pair_sum(D, small_gap)/e_small:.4e}")
assert exponent(20.0, small_gap) < 3 < 4.9 < exponent(1e5, small_gap)
assert wire_pair_sum(20.0, small_gap) / wire_energy(20.0, small_gap) > 10
print("done: every assertion held")
```

It prints:

```
TYPE A: crowding (hydrogen atoms)
cage radius = 4.0 bohr; pair distance = 20.0 bohr
free: ground energy = -0.50000 hartree, first s-p excitation = 0.37500 hartree, alpha(0) = 4.5000 bohr^3
caged: ground energy = -0.48327 hartree, first s-p excitation = 0.62679 hartree, alpha(0) = 2.3780 bohr^3
free-free: C6 = 6.4990 hartree bohr^6, log-det energy = -1.0155e-07 hartree
free-caged: C6 = 4.1052 hartree bohr^6, log-det energy = -6.4143e-08 hartree
caged-caged: C6 = 2.6780 hartree bohr^6, log-det energy = -4.1844e-08 hartree
free-atom pair sum / caged-caged energy = 2.427
TYPE B: three-atom loops (oscillators)
alpha = 10.0 bohr^3, omega = 0.50 hartree, spacing = 6.0 bohr
C6 = 37.500 hartree bohr^6, C9 = 281.250 hartree bohr^9
triangle: log-det = -2.38329e-03, pair sum = -2.41613e-03 hartree
triangle: remainder = +3.2837e-05, Axilrod-Teller = +3.8374e-05 hartree
triangle: remainder / pair sum = -1.36 %; remainder / Axilrod-Teller at 30 bohr = 0.9986
line: log-det = -1.63377e-03, pair sum = -1.62331e-03 hartree
line: remainder = -1.0462e-05, Axilrod-Teller = -6.9770e-06 hartree
line: remainder / pair sum = +0.64 %; remainder / Axilrod-Teller at 30 bohr = 1.0038
TYPE C: charge flow (two parallel wires)
hopping = 0.10 hartree, site spacing = 2.5 bohr, softening b = 1.0 bohr
v = 0.500 a.u., K = 0.31831 a.u.
static chi0(2q)/chi0(q): uniform chain = 1.0001, dimerized chain (0.2) = 3.9861
pair coefficient at g = 0.50 hartree: 0.06714 hartree bohr^4
D = 20 bohr, g = 0: E/L = -4.8141e-06 hartree/bohr, exponent = 2.390
   log-det / asymptotic law = 1.1152, second-order share = 0.9825
D = 20 bohr, g = 0.50: E/L = -1.8741e-08 hartree/bohr, exponent = 4.832
   log-det / pair sum = 0.8932, gapless / gapped = 2.569e+02
D = 100 bohr, g = 0: E/L = -1.1469e-07 hartree/bohr, exponent = 2.269
   log-det / asymptotic law = 1.0613, second-order share = 0.9893
D = 100 bohr, g = 0.50: E/L = -6.6604e-12 hartree/bohr, exponent = 4.986
   log-det / pair sum = 0.9920, gapless / gapped = 1.722e+04
D = 1000 bohr, g = 0: E/L = -6.8523e-10 hartree/bohr, exponent = 2.188
   log-det / asymptotic law = 1.0323, second-order share = 0.9937
D = 1000 bohr, g = 0.50: E/L = -6.7135e-17 hartree/bohr, exponent = 5.000
   log-det / pair sum = 0.9999, gapless / gapped = 1.021e+07
crossover wire, g = 0.01 hartree:
D = 20 bohr: exponent = 2.585, pair sum / log-det = 6.3983e+02
D = 100 bohr: exponent = 3.084, pair sum / log-det = 1.7784e+01
D = 1000 bohr: exponent = 4.620, pair sum / log-det = 1.2847e+00
D = 10000 bohr: exponent = 4.992, pair sum / log-det = 1.0043e+00
done: every assertion held
```
